# Hole level 1S₃/₂ of a sphere: the impenetrable wall and its first correction

## Statement

**Conventions.** Hole energies count upward from the band edge inside a sphere of radius $R$. The Hamiltonian is the spherical four-band Luttinger form

$$H=\frac{\hbar^2}{2m_0}\Big[\big(\gamma_1+\tfrac52\gamma\big)k^2-2\gamma(\mathbf k\cdot\mathbf J)^2\Big]+V(r),\qquad J=\tfrac32,$$

with $\gamma>0$ and $\gamma_1>2\gamma$. Its bulk masses are $m_h=m_0/(\gamma_1-2\gamma)$ and $m_l=m_0/(\gamma_1+2\gamma)$, and $\beta=m_l/m_h<1$. The potential $V$ is zero inside the sphere and $V_0$ outside, and $\gamma_1$ and $\gamma$ are the same on both sides.

**Hard-wall result.** For $V_0\to\infty$ the level is $E_0=\hbar^2\phi^2/(2m_hR^2)$, where $\phi$ is the smallest positive root of

$$j_0(\phi)\,j_2(\sqrt\beta\,\phi)+j_2(\phi)\,j_0(\sqrt\beta\,\phi)=0 .$$

**The assumption.** The infinite wall enters at one step: both radial components of the wave are set to zero at $r=R$.

**First correction.** For finite $V_0$, to leading order in $V_0^{-1/2}$,

$$\boxed{\;E-E_0=-\frac{2E_0}{R}\left(\frac{p_h}{\kappa_h}+\frac{p_l}{\kappa_l}\right),\qquad \kappa_{h,l}=\frac{\sqrt{2m_{h,l}V_0}}{\hbar}\;}$$

The weights add up to 1:

$$p_h=\frac{a^2}{a^2+b^2},\quad p_l=\frac{b^2}{a^2+b^2},\quad a=j_0(\sqrt\beta\phi)\,j_1(\phi),\quad b=j_0(\phi)\,j_1(\sqrt\beta\phi).$$

The shift scales as $R^{-3}V_0^{-1/2}$, and its ratio to $E_0$ as $1/R$.

## Size in a model nanocrystal

Take a model sphere for a CdTe nanocrystal with assumed values $m_h=$ 0.5 $m_0$, $\beta=$ 0.25 and $V_0=$ 2 eV. The numbers below belong to this model.

The root is $\phi=$ 4.750, and the weights are $p_h=$ 0.0281 and $p_l=$ 0.972. The decay lengths are $1/\kappa_h=$ 0.195 nm and $1/\kappa_l=$ 0.390 nm. The light-hole length therefore sets most of the shift, although $E_0$ is written with the heavy mass.

| $R$ (nm) | $E_0$ (meV) | first correction (meV) | full shift from matching (meV) |
|---|---|---|---|
| 4 | 107 | −20.7 | −18.3 |
| 6 | 47.8 | −6.13 | −5.63 |
| 8 | 26.9 | −2.58 | −2.42 |

At $R=$ 4 nm the first correction lowers the level by 19.2 % of $E_0$. It exceeds the full shift in magnitude, by less than a fifth of that shift, and the relative excess falls down the table. The last column comes from the determinant in step 5.

## Proof

**1. Waves inside.** The total angular momentum $\mathbf F=\mathbf L+\mathbf J$ and parity are conserved. For $F=\tfrac32$ and even parity, $L=0$ and $L=2$ occur, with radial functions $f_0$ and $f_2$ multiplying normalized angular spinors.

A bulk wave has a definite projection $\lambda$ of $\mathbf J$ on $\hat{\mathbf k}$, with $|\lambda|=\tfrac32$ for heavy and $\tfrac12$ for light holes. The amplitude of $L$ in it is $\sqrt{(2L+1)/4}\,\langle L0;\tfrac32\lambda|\tfrac32\lambda\rangle$. For $L=(0,2)$ this gives $(\tfrac12,\tfrac12)$ for heavy and $(\tfrac12,-\tfrac12)$ for light holes. Transformation to position space multiplies each amplitude by $i^Lj_L(kr)$, which reverses the sign at $L=2$. Hence

$$\text{heavy: }(f_0,f_2)=(j_0,-j_2)(k_hr),\qquad \text{light: }(f_0,f_2)=(j_0,\,j_2)(k_lr),$$

with $k_l=\sqrt\beta\,k_h$ at equal energy. Setting a combination of the two to zero at $r=R$ gives the hard-wall equation with $\phi=k_hR$.

**2. Surface identity.** The same amplitudes, taken with $\hat{\mathbf r}$ in place of $\hat{\mathbf k}$, define the parts with radial projection $\pm\tfrac32$ and $\pm\tfrac12$:

$$u_h=\frac{f_0+f_2}{\sqrt2},\qquad u_l=\frac{f_0-f_2}{\sqrt2}.$$

In this basis the coefficient of $-\partial_r^2$ in $H$ is diagonal, with entries $\hbar^2/2m_h$ and $\hbar^2/2m_l$.

Let $\psi_0$ be the normalized real hard-wall wave with parts $u_\lambda$. Let $\psi$ be another real solution inside the sphere, with energy $E$ and parts $w_\lambda$. Green's theorem, with $\psi_0=0$ at the surface, gives

$$(E-E_0)\int_{r<R}\psi_0^\dagger\psi\,d^3r=R^2\sum_{\lambda=h,l}\frac{\hbar^2}{2m_\lambda}\,u_\lambda'(R)\,w_\lambda(R).$$

First let $\psi$ be the hard-wall wave of a sphere of radius $R+\delta$. To first order $w_\lambda(R)=-\delta\,u_\lambda'(R)$ and the integral is 1. Since $E_0\propto R^{-2}$,

$$\frac{2E_0}{R}=R^2\sum_\lambda\frac{\hbar^2}{2m_\lambda}\,u_\lambda'(R)^2 .$$

Define $p_\lambda$ as the fraction of the right side that comes from $\lambda$.

**3. Finite barrier.** With equal parameters on both sides, $\psi$ and $\partial_r\psi$ are continuous. Outside, $k$ becomes $i\kappa$, and the decaying waves are

$$\text{heavy: }(q_0,q_2)(\kappa_hr),\qquad \text{light: }(q_0,-q_2)(\kappa_lr),$$

$$q_0(z)=\frac{e^{-z}}z,\qquad q_2(z)=e^{-z}\Big(\frac1z+\frac3{z^2}+\frac3{z^3}\Big),$$

where $V_0-E$ replaces $V_0$ in $\kappa_{h,l}$. For $\kappa_{h,l} R\to\infty$ the ratio $q_2/q_0$ tends to 1, so the heavy wave feeds $w_h$ and the light wave feeds $w_l$. Each then obeys $w_\lambda'=-\kappa_\lambda w_\lambda$ to leading order. In the same limit $V_0-E$ may be replaced by $V_0$, $w_\lambda'(R)$ by $u_\lambda'(R)$, and the overlap integral by 1. Inserting $w_\lambda(R)=-u_\lambda'(R)/\kappa_\lambda$ into the surface identity gives the boxed formula.

**4. The weights.** Write $x=r/R$ and $s=\sqrt\beta\,\phi$. Up to normalization,

$$f_0=j_0(s)j_0(\phi x)-j_0(\phi)j_0(sx),\qquad f_2=-j_0(s)j_2(\phi x)-j_0(\phi)j_2(sx).$$

Use $j_0'=-j_1$ and $j_2'(z)=j_1(z)-3j_2(z)/z$. The $j_2$ terms in $df_2/dx$ at $x=1$ add up to $-3f_2(1)=0$. What remains is

$$\frac{du_h}{dx}\Big|_1=-\sqrt2\,\phi\,a,\qquad \frac{du_l}{dx}\Big|_1=\sqrt2\,\sqrt\beta\,\phi\,b .$$

Since $1/m_l=1/(\beta m_h)$, the factor $\beta$ cancels in the light term, and $p_h:p_l=a^2:b^2$.

**5. Full matching.** Let $y=k_hR$, $s=\sqrt\beta\,y$, $z=\sqrt{v-y^2}$ and $w=\sqrt\beta\,z$, with $v=2m_hR^2V_0/\hbar^2$. Continuity of $f_0$, $f_2$ and their radial derivatives requires

$$\det\begin{pmatrix} j_0(y)&j_0(s)&q_0(z)&q_0(w)\\ -j_2(y)&j_2(s)&q_2(z)&-q_2(w)\\ y\,j_0'(y)&s\,j_0'(s)&z\,q_0'(z)&w\,q_0'(w)\\ -y\,j_2'(y)&s\,j_2'(s)&z\,q_2'(z)&-w\,q_2'(w)\end{pmatrix}=0 .$$

The root $y$ that tends to $\phi$ as $V_0\to\infty$ gives the full shift $\hbar^2(y^2-\phi^2)/(2m_hR^2)$.